# A Falling Desorption Peak Does Not Prove Second-Order Kinetics: verification in Python

```python
"""
Claim under test: a thermal-desorption peak that moves down in temperature with
initial coverage does not prove second-order kinetics. First-order desorption
with a barrier that falls with coverage does the same.

Rate law: -d(theta)/dt = nu * theta**n * exp(-(E0 - w*theta)/(k*T)), T rising at beta.
theta: coverage in ML (H atoms per surface Si atom); theta0: initial coverage;
n: order; nu: prefactor; E0: barrier at zero coverage (eV);
w: fall of the barrier per ML (eV/ML); a = E0/k (K).
Each run integrates y = ln(theta) against T; the peak is found on the rate curve.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.interpolate import CubicSpline
from types import SimpleNamespace

kB = const.k / const.e          # eV/K
E0, nu, beta, w = 2.5, 1e15, 2.0, 0.15
a = E0 / kB
T_START, T_END = 300.0, 1100.0


def power_law(n, prefactor, barrier, fall):
    """log of (rate / theta) for order n and a linear barrier."""
    return lambda y, T: (np.log(prefactor) + (n - 1) * y
                         - (barrier - fall * np.exp(y)) / (kB * T))


def desorb(theta0, log_h, rtol=1e-10, step=0.5):
    grid = np.linspace(T_START, T_END, int(round((T_END - T_START) / step)) + 1)
    sol = solve_ivp(lambda T, y: -np.exp(log_h(y, T)) / beta, (T_START, T_END),
                    [np.log(theta0)], method="DOP853", t_eval=grid,
                    rtol=rtol, atol=rtol / 10, max_step=5.0)
    assert sol.success
    y = sol.y[0]
    log_rate = y + log_h(y, grid)
    curve = CubicSpline(grid, log_rate)
    top = grid[np.argmax(log_rate)]
    roots = curve.derivative().roots(extrapolate=False)
    peak = roots[np.argmin(abs(roots - top))]
    half = curve.solve(float(curve(peak)) - np.log(2), extrapolate=False)
    turns = np.count_nonzero(np.diff(np.sign(np.diff(log_rate))))
    return SimpleNamespace(peak=peak, theta=float(np.exp(CubicSpline(grid, y)(peak))),
                           rate=float(np.exp(curve(peak))), curve=curve,
                           curvature=float(curve(peak, 2)),
                           width=half.max() - half.min(), turns=turns)


def exposure(T):
    """integral of exp(-a/T')/beta from the start of the ramp to T."""
    return quad(lambda t: np.exp(-a / t) / beta, T_START, T, epsabs=0, limit=200)[0]


# ---- General law with n >= 1 and w > 0: one peak, moving down ----
runs_checked = 0
for order in (1.0, 1.5, 2.0):
    for fall in (0.05, 0.30):
        for barrier in (2.0, 2.5):
            law = power_law(order, nu, barrier, fall)
            series = [desorb(c, law) for c in (0.1, 0.4, 1.0)]
            assert all(s.turns == 1 for s in series)
            assert np.all(np.diff([s.peak for s in series]) < -0.5)
            for s in series:
                R = s.rate / beta
                expected = -2 * order * R / (s.theta * s.peak) - order * (R / s.theta)**2
                assert abs(s.curvature / expected - 1) < 2e-3
            runs_checked += len(series)

# ---- First order, fixed barrier: no shift ----
plain = desorb(1.0, power_law(1, nu, E0, 0.0))
plain_low = desorb(0.01, power_law(1, nu, E0, 0.0))
assert abs(plain.peak - plain_low.peak) < 1e-3
T0 = plain.peak

# ---- Counter-example and second-order reference ----
coverages = (1.0, 0.7, 0.5, 0.35, 0.25, 0.1, 0.01, 0.001)
first_law = power_law(1, nu, E0, w)
first = {c: desorb(c, first_law) for c in coverages}
T1 = first[1.0].peak
nu2 = 1 / (2 * np.exp(-a / T1) / beta * T1**2 / a - exposure(T1))
second_law = power_law(2, nu2, E0, 0.0)
second = {c: desorb(c, second_law) for c in coverages}
assert abs(second[1.0].peak - T1) < 0.01
for c in coverages:
    T = second[c].peak
    inverse = nu2 * (2 * np.exp(-a / T) / beta * T**2 / a - exposure(T))
    assert abs(inverse * c - 1) < 1e-3

# Peak condition at 1 ML
p = first[1.0]
lhs = (E0 - w * p.theta) / (kB * p.peak**2)
rhs = nu / beta * np.exp(-(E0 - w * p.theta) / (kB * p.peak)) * (
    1 + w * p.theta / (kB * p.peak))
assert abs(lhs / rhs - 1) < 1e-4

# Only the product w*theta0 matters for first order
assert abs(desorb(0.5, power_law(1, nu, E0, 2 * w)).peak - T1) < 1e-3

# Initial slope of the peak temperature
dw = 0.002
slope_num = (desorb(1.0, power_law(1, nu, E0, dw)).peak
             - desorb(1.0, power_law(1, nu, E0, -dw)).peak) / (2 * dw)
x_left = np.exp(-nu * exposure(T0))
slope_formula = -x_left / kB * T0 * (2 * a + T0) / (a * (a + 2 * T0))
slope_rough = -2 / np.e * T0 / E0
assert abs(slope_num / slope_formula - 1) < 2e-3

# Dilution: the first-order peak settles, the second-order peak keeps rising
rise_first = first[0.001].peak - first[0.01].peak
rise_second = second[0.001].peak - second[0.01].peak
T_mid = 0.5 * (second[0.001].peak + second[0.01].peak)
rise_rough = np.log(10) * kB * T_mid**2 / E0
assert 0 < rise_first < 1.0 and abs(first[0.001].peak - T0) < 0.1
assert abs(rise_second / rise_rough - 1) < 0.10


# ---- The usual second-order plot: ln(theta0*Tp^2) against 1/Tp ----
def second_order_plot(series):
    """energy from the fitted line, and r^2, over 0.25 to 1 ML."""
    c = np.array(coverages[:5])
    T = np.array([series[v].peak for v in c])
    X, Y = 1 / T, np.log(c * T**2)
    return np.polyfit(X - X.mean(), Y, 1)[0] * kB, np.corrcoef(X, Y)[0, 1]**2


def local_energy(c_hi, T_hi, c_lo, T_lo):
    """energy from the line through two points of the plot."""
    return kB * np.log(c_hi * T_hi**2 / (c_lo * T_lo**2)) / (1 / T_hi - 1 / T_lo)


E_false, r2_false = second_order_plot(first)
E_true, r2_true = second_order_plot(second)
assert abs(E_true / E0 - 1) < 0.01
pairs = ((1.0, 0.7), (0.35, 0.25))
local_first = [local_energy(h, first[h].peak, l, first[l].peak) for h, l in pairs]
local_second = [local_energy(h, second[h].peak, l, second[l].peak) for h, l in pairs]
assert all(abs(E / E0 - 1) < 0.01 for E in local_second)
assert local_first[1] > 1.5 * local_first[0]
# Low-coverage limit of the local slope; 5% allows for the finite coverage
dilute = 0.01
hi, lo = dilute * 1.1, dilute / 1.1
E_dilute = local_energy(hi, desorb(hi, first_law).peak, lo, desorb(lo, first_law).peak)
E_dilute_formula = kB * T0**2 / (abs(slope_formula) * w * dilute) - 2 * kB * T0
assert abs(E_dilute / E_dilute_formula - 1) < 0.05

# ---- Isothermal order from times needed to cross small coverage intervals ----
T_iso = 750.0


def isothermal_rate(c):
    low, high = c * (1 - 1e-3), c * (1 + 1e-3)
    time = quad(lambda q: 1 / (q * np.exp(first_law(np.log(q), T_iso))), low, high)[0]
    return (high - low) / time


def mean_order(high, low):
    return np.log(isothermal_rate(high) / isothermal_rate(low)) / np.log(high / low)


for c in (0.05, 0.4, 0.9):
    assert abs(mean_order(c * 1.01, c / 1.01) - (1 + w * c / (kB * T_iso))) < 2e-3
order_high, order_low = mean_order(1.0, 0.25), mean_order(0.02, 0.005)

# ---- Second order with attraction: the shift can be reversed ----
w_attr = -0.30
attract = [desorb(c, power_law(2, nu2, E0, w_attr)).peak for c in (0.25, 1.0)]
assert attract[1] > attract[0]

# ---- Neglected effects ----
pair_energy = 0.25


def paired_fraction_log(y, T):
    """log(D/theta), D = share of dimers holding two H atoms, in equilibrium."""
    c, q = np.exp(y), np.exp(pair_energy / (kB * T))
    root = np.sqrt(1 + 4 * (q - 1) * c * (1 - c))
    return y + np.log((4 * (q - 1) * (1 - c) / (1 + root) + 2) / (1 + root))


for z in (0.001, 0.1, 2.0):      # direct sum over the four states of a dimer
    q = np.exp(pair_energy / (kB * 800.0))
    Z = 1 + 2 * z + z * z * q
    c, D = (z + z * z * q) / Z, z * z * q / Z
    assert abs(np.exp(paired_fraction_log(np.log(c), 800.0)) * c / D - 1) < 1e-9

paired = {c: desorb(c, lambda y, T: first_law(y, T) + paired_fraction_log(y, T)).peak
          for c in coverages}
assert paired[0.001] - paired[0.1] > 20


def random_neighbours(y, T):     # four neighbours, each lowering the barrier by w/4
    return (np.log(nu) - E0 / (kB * T)
            + 4 * np.log1p(np.exp(y) * np.expm1(w / (4 * kB * T))))


def compensated(y, T):           # prefactor falls so that the rate is unchanged at T0
    return first_law(y, T) - w * np.exp(y) / (kB * T0)


shift = {"first": first[1.0].peak - first[0.25].peak,
         "second": second[1.0].peak - second[0.25].peak,
         "random": desorb(1.0, random_neighbours).peak
         - desorb(0.25, random_neighbours).peak,
         "comp": desorb(1.0, compensated).peak - desorb(0.25, compensated).peak}
assert shift["random"] < -10
assert abs(shift["comp"]) < 0.2 * abs(shift["first"])

volume, pump, area, sticking = 50.0, 100.0, 1.0, 1e-4   # L, L/s, cm2, none
tau = volume / pump
nodes, weights = np.polynomial.laguerre.laggauss(20)
window = T1 + np.arange(-15, 15.01, 0.25)
pressure = sum(g * np.exp(p.curve(window - beta * tau * s))
               for s, g in zip(nodes, weights))
roots = CubicSpline(window, np.log(pressure)).derivative().roots(extrapolate=False)
lag_shift = roots[np.argmin(abs(roots - window[np.argmax(pressure)]))] - T1
assert 0 < lag_shift < 2 * beta * tau
mass_H2 = 2 * 1.008 * const.atomic_mass
speed = np.sqrt(8 * const.k * 300.0 / (np.pi * mass_H2))
readsorbed = sticking * speed / 4 * area * 1e-4 * 1e3 / pump
assert readsorbed < 1e-3

convergence = abs(desorb(1.0, first_law, rtol=1e-7, step=1.0).peak - T1)
assert convergence < 0.01

# ---- Output ----
print(f"Barrier E0 = {E0:.2f} eV; fall w = {w:.2f} eV/ML; heating rate = {beta:.1f} K/s")
print(f"First-order prefactor = {nu:.1e} 1/s; second-order = {nu2:.3e} 1/(ML s)")
print(f"General law: runs checked = {runs_checked}, each with one peak")
print(f"First order, fixed barrier: peak at 1 and 0.01 ML = {T0:.2f}, {plain_low.peak:.2f} K")
print("Peaks: theta0 (ML) | first order, falling barrier (K) | second order (K)"
      " | first order with pairing (K)")
for c in coverages:
    print(f"  {c:5.3f} | {first[c].peak:7.2f} | {second[c].peak:7.2f} | {paired[c]:7.2f}")
print(f"Shift 0.25 to 1 ML, first order, falling barrier = {shift['first']:.2f} K")
print(f"Shift 0.25 to 1 ML, second order = {shift['second']:.2f} K")
print(f"At 1 ML, first-order peak: coverage left = {p.theta:.4f} ML")
print(f"  barrier there = {E0 - w * p.theta:.4f} eV;"
      f" apparent order = {1 + w * p.theta / (kB * T1):.3f}")
print(f"  peak condition, left and right = {lhs:.6f}, {rhs:.6f} 1/K")
print(f"Full width at half maximum, 1 ML: falling barrier = {p.width:.2f} K")
print(f"  second order = {second[1.0].width:.2f} K; first order, fixed = {plain.width:.2f} K")
print(f"Fraction left at fixed-barrier peak x = {x_left:.4f}")
print(f"Slope dTp/d(w theta0) at zero: integration = {slope_num:.2f} K/eV")
print(f"  formula = {slope_formula:.2f} K/eV; rough -(2/e)T/E0 = {slope_rough:.2f} K/eV")
print(f"Rise on dilution 0.01 to 0.001 ML: first order = {rise_first:.3f} K")
print(f"  second order = {rise_second:.2f} K; rough ln(10) k T^2/E0 = {rise_rough:.2f} K")
print(f"Second-order plot, 0.25 to 1 ML, of first-order data: E = {E_false:.3f} eV,"
      f" r^2 = {r2_false:.4f}")
print(f"  of second-order data: E = {E_true:.3f} eV, r^2 = {r2_true:.6f}")
print(f"Local E from 0.7-1 ML and 0.25-0.35 ML: first-order data ="
      f" {local_first[0]:.3f}, {local_first[1]:.3f} eV")
print(f"  second-order data = {local_second[0]:.3f}, {local_second[1]:.3f} eV")
print(f"Local E of first-order data near {dilute:.2f} ML: from peaks = {E_dilute:.1f} eV;"
      f" formula = {E_dilute_formula:.1f} eV")
print(f"Isothermal mean order of first-order model at {T_iso:.0f} K:")
print(f"  0.25 to 1 ML = {order_high:.3f}; 0.005 to 0.02 ML = {order_low:.3f}")
print(f"Second order with attraction, w = {w_attr:.2f} eV/ML:"
      f" peak at 0.25, 1 ML = {attract[0]:.2f}, {attract[1]:.2f} K")
print(f"Pairing energy used = {pair_energy:.2f} eV")
print(f"Shift 0.25 to 1 ML with pairing = {paired[1.0] - paired[0.25]:.2f} K")
print(f"Shift 0.25 to 1 ML with random neighbours = {shift['random']:.2f} K")
print(f"Shift 0.25 to 1 ML with compensating prefactor = {shift['comp']:.2f} K")
print(f"  prefactor reduction needed at 1 ML = factor {np.exp(w / (kB * T0)):.2f}")
print(f"Chamber = {volume:.0f} L; pump = {pump:.0f} L/s; pump time = {tau:.2f} s")
print(f"Peak shift from pump lag at 1 ML = {lag_shift:.2f} K")
print(f"Sample = {area:.0f} cm2; assumed sticking = {sticking:.0e};"
      f" readsorbed/pumped = {readsorbed:.1e}")
print(f"Convergence shift (tolerance 1e-7, grid 1 K) = {convergence:.1e} K")
print("PASS")
```

Running it gives:

```
Barrier E0 = 2.50 eV; fall w = 0.15 eV/ML; heating rate = 2.0 K/s
First-order prefactor = 1.0e+15 1/s; second-order = 6.314e+15 1/(ML s)
General law: runs checked = 36, each with one peak
First order, fixed barrier: peak at 1 and 0.01 ML = 786.12, 786.12 K
Peaks: theta0 (ML) | first order, falling barrier (K) | second order (K) | first order with pairing (K)
  1.000 |  749.66 |  749.66 |  749.37
  0.700 |  760.90 |  756.28 |  761.47
  0.500 |  768.25 |  762.63 |  769.71
  0.350 |  773.68 |  769.48 |  776.16
  0.250 |  777.27 |  776.04 |  780.79
  0.100 |  782.60 |  794.50 |  789.77
  0.010 |  785.77 |  844.86 |  813.83
  0.001 |  786.08 |  901.82 |  861.79
Shift 0.25 to 1 ML, first order, falling barrier = -27.61 K
Shift 0.25 to 1 ML, second order = -26.38 K
At 1 ML, first-order peak: coverage left = 0.4792 ML
  barrier there = 2.4281 eV; apparent order = 2.113
  peak condition, left and right = 0.050138, 0.050138 1/K
Full width at half maximum, 1 ML: falling barrier = 85.82 K
  second order = 65.05 K; first order, fixed = 50.26 K
Fraction left at fixed-barrier peak x = 0.3868
Slope dTp/d(w theta0) at zero: integration = -233.89 K/eV
  formula = -233.89 K/eV; rough -(2/e)T/E0 = -231.36 K/eV
Rise on dilution 0.01 to 0.001 ML: first order = 0.316 K
  second order = 56.96 K; rough ln(10) k T^2/E0 = 60.54 K
Second-order plot, 0.25 to 1 ML, of first-order data: E = 2.310 eV, r^2 = 0.9481
  of second-order data: E = 2.503 eV, r^2 = 1.000000
Local E from 0.7-1 ML and 0.25-0.35 ML: first-order data = 1.430, 4.727 eV
  second-order data = 2.503, 2.503 eV
Local E of first-order data near 0.01 ML: from peaks = 151.2 eV; formula = 151.7 eV
Isothermal mean order of first-order model at 750 K:
  0.25 to 1 ML = 2.256; 0.005 to 0.02 ML = 1.025
Second order with attraction, w = -0.30 eV/ML: peak at 0.25, 1 ML = 794.85, 820.05 K
Pairing energy used = 0.25 eV
Shift 0.25 to 1 ML with pairing = -31.42 K
Shift 0.25 to 1 ML with random neighbours = -29.87 K
Shift 0.25 to 1 ML with compensating prefactor = -0.37 K
  prefactor reduction needed at 1 ML = factor 9.15
Chamber = 50 L; pump = 100 L/s; pump time = 0.50 s
Peak shift from pump lag at 1 ML = 1.00 K
Sample = 1 cm2; assumed sticking = 1e-04; readsorbed/pumped = 4.4e-05
Convergence shift (tolerance 1e-7, grid 1 K) = 9.1e-06 K
PASS
```
